# Separating direct and wind valence from two resistivities: test program

```python
# Result under test: if Z*(rho) = Zd + K/rho with constant Zd and K, then
#   Zd = (rho2*Z2 - rho1*Z1)/(rho2 - rho1)
#   K  = rho1*rho2*(Z1 - Z2)/(rho2 - rho1)
# and, for free electrons in atomic units, K = -kF*sigma_tr.
# Z*: effective valence (force / positive elementary charge / field)
# Zd: resistivity-independent direct valence; K: wind coefficient
# rho: resistivity; kF: Fermi wave number; sigma_tr: transport cross section
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def separate(rho1, rho2, z1, z2):
    gap = rho2 - rho1
    return (rho2*z2 - rho1*z1)/gap, rho1*rho2*(z1 - z2)/gap


def solve_linear(rho1, rho2, z1, z2):
    """Solve the two measurement equations directly, also for arrays."""
    rho = np.stack(np.broadcast_arrays(rho1, rho2), axis=-1).astype(float)
    z = np.stack(np.broadcast_arrays(z1, z2), axis=-1).astype(float)
    matrix = np.stack([np.ones_like(rho), 1/rho], axis=-1)
    answer = np.linalg.solve(matrix, z[..., None])[..., 0]
    return answer[..., 0], answer[..., 1]


# Microscopic test in atomic units: a displaced Fermi sphere scatters
# from a screened Coulomb ion (Born differential cross section).
kF = 0.7
strength, screening = 0.4, 1.0


def displaced_sphere(field, tau):
    """Return current density and wind force by direct quadrature."""
    shift = -field*tau
    mu, w_mu = np.polynomial.legendre.leggauss(16)
    t, w_t = np.polynomial.legendre.leggauss(6)
    cosine, w_cos = np.polynomial.legendre.leggauss(40)
    phi = 2*np.pi*np.arange(8)/8
    sine = np.sqrt(1 - cosine**2)
    current = force = 0.0
    for m, wm in zip(mu, w_mu):
        edge = shift*m + np.sqrt(kF**2 - shift**2*(1 - m*m))
        # The undisplaced sphere carries no current and exerts no force.
        half = (edge - kF)/2
        for node, wt in zip(t, w_t):
            k = kF + half*(node + 1)
            weight = 2*np.pi*wm*half*wt*k**2/(4*np.pi**3)
            current -= weight*k*m
            transfer2 = 2*k*k*(1 - cosine)
            dsigma = 4*strength**2/(transfer2 + screening**2)**2
            kz_out = k*(m*cosine[:, None]
                        - np.sqrt(1 - m*m)*sine[:, None]*np.cos(phi))
            lost = np.sum((w_cos*dsigma)[:, None]*(k*m - kz_out))
            force += weight*k*lost*2*np.pi/len(phi)
    return current, force


y = 4*kF**2/screening**2
sigma_model = 2*np.pi*strength**2/kF**4*(np.log(1 + y) - y/(1 + y))
K_model = -kF*sigma_model
density = kF**3/(3*np.pi**2)
field, direct_input = 1e-6, 1.0
model_rho, model_z = [], []
for tau in (600.0, 300.0):
    current, wind = displaced_sphere(field, tau)
    rho_here = field/current
    assert np.isclose(rho_here, 1/(density*tau), rtol=1e-5)
    assert np.isclose(wind/current, K_model, rtol=1e-5)
    model_rho.append(rho_here)
    model_z.append(direct_input + wind/field)
model_Zd, model_K = separate(*model_rho, *model_z)
assert np.isclose(model_Zd, direct_input, atol=1e-4)
assert np.isclose(model_K, K_model, rtol=1e-5)

# Worked data: resistivities and K are in microohm cm.
rho1, rho2, z1, z2 = 3.0, 6.0, -9.0, -4.0
s, r = 0.3, 0.01
gap = rho2 - rho1
Zd, K = separate(rho1, rho2, z1, z2)
assert np.allclose((Zd, K), solve_linear(rho1, rho2, z1, z2))
scaled = solve_linear(1.05*rho1, 1.05*rho2, z1, z2)
assert np.allclose(scaled, (Zd, 1.05*K))

# Error formulas for independent valence and logarithmic resistivity errors.
Zd_valence = s*np.hypot(rho1, rho2)/gap
K_valence = np.sqrt(2)*s*rho1*rho2/gap
Zd_resistivity = np.sqrt(2)*r*abs(K)/gap
K_resistivity = r*abs(K)*np.hypot(rho1, rho2)/gap
Zd_error = np.hypot(Zd_valence, Zd_resistivity)
K_error = np.hypot(K_valence, K_resistivity)
x1, x2 = 1/rho1, 1/rho2
covariance = -s*s*(x1 + x2)/(x1 - x2)**2
correlation = covariance/(Zd_valence*K_valence)
rho3 = 4.0
z3 = Zd + K/rho3
weight1 = (1/rho3 - x2)/(x1 - x2)
z3_error = s*np.hypot(weight1, 1 - weight1)
z3_naive = np.hypot(Zd_valence, K_valence/rho3)

# Sampling uses errors reduced tenfold to stay in the linear regime.
rng = np.random.default_rng(12)
noise = rng.normal(size=(4, 200000))
reduction = 0.1
za = z1 + reduction*s*noise[0]
zb = z2 + reduction*s*noise[1]
ra = rho1*np.exp(reduction*r*noise[2])
rb = rho2*np.exp(reduction*r*noise[3])
sample_Zd, sample_K = solve_linear(ra, rb, za, zb)
assert np.isclose(np.std(sample_Zd)/reduction, Zd_error, rtol=0.01)
assert np.isclose(np.std(sample_K)/reduction, K_error, rtol=0.01)
sample_Zd, sample_K = solve_linear(rho1, rho2, za, zb)
assert np.isclose(np.corrcoef(sample_Zd, sample_K)[0, 1],
                  correlation, atol=0.003)
assert np.isclose(np.std(sample_Zd + sample_K/rho3)/reduction,
                  z3_error, rtol=0.01)

# A changed wind coefficient at the second point biases the separation.
epsilon = 0.10
Zd_biased = Zd + epsilon*K/gap
K_biased = K*(1 - epsilon*rho1/gap)
z2_changed = Zd + K*(1 + epsilon)/rho2
assert np.allclose((Zd_biased, K_biased),
                   solve_linear(rho1, rho2, z1, z2_changed))
rho_stall = -K/Zd
root = brentq(lambda rho: Zd + K/rho, 1.0, 100.0)
assert np.isclose(root, rho_stall)

# Convert resistivity using its atomic unit, checked through Drude's law.
bohr = const.physical_constants['Bohr radius'][0]
time_au = const.physical_constants['atomic unit of time'][0]
rho_au_SI = const.hbar*bohr/const.e**2
drude_SI = const.m_e*bohr**3/(const.e**2*time_au)
assert np.isclose(rho_au_SI, drude_SI, rtol=1e-7)
rho_au = rho_au_SI*1e8
K_au = K/rho_au
sigma_implied = -K_au/kF

# Force in eV/m equals valence times field in V/m.
j = 1e10
field1, field2 = rho1*1e-8*j, rho2*1e-8*j
direct1, direct2 = Zd*field1, Zd*field2
wind1, wind2 = K/rho1*field1, K/rho2*field2
assert np.isclose(wind1, wind2)
assert np.allclose((direct1 + wind1, direct2 + wind2),
                   (z1*field1, z2*field2))

print('MICROSCOPIC TEST MODEL')
print(f'Fermi wave number = {kF:.3f} bohr^-1')
print(f'Coulomb strength = {strength:.2f} atomic units')
print(f'screening wave number = {screening:.2f} bohr^-1')
print(f'transport cross section = {sigma_model:.5f} bohr^2')
print(f'input direct valence = {direct_input:.5f}')
print(f'test resistivity 1 = {model_rho[0]:.6f} atomic units')
print(f'test resistivity 2 = {model_rho[1]:.6f} atomic units')
print(f'test effective valence 1 = {model_z[0]:.5f}')
print(f'test effective valence 2 = {model_z[1]:.5f}')
print(f'recovered direct valence = {model_Zd:.5f}')
print(f'recovered K = {model_K:.6f} atomic units')
print(f'closed-form K = {K_model:.6f} atomic units')
print('WORKED EXAMPLE')
print(f'resistivity 1 = {rho1:.2f} microohm cm')
print(f'resistivity 2 = {rho2:.2f} microohm cm')
print(f'effective valence 1 = {z1:.2f}')
print(f'effective valence 2 = {z2:.2f}')
print(f'rho1*Z1 = {rho1*z1:.2f} microohm cm')
print(f'rho2*Z2 = {rho2*z2:.2f} microohm cm')
print(f'direct valence = {Zd:.3f}')
print(f'wind coefficient K = {K:.3f} microohm cm')
print(f'wind valence 1 = {K/rho1:.3f}')
print(f'wind valence 2 = {K/rho2:.3f}')
print(f'atomic unit of resistivity = {rho_au:.4f} microohm cm')
print(f'K = {K_au:.4f} atomic units')
print(f'implied cross section = {sigma_implied:.4f} bohr^2')
print(f'valence standard error = {s:.2f}')
print(f'resistivity relative error = {100*r:.1f} percent')
print(f'Zd error from valences = {Zd_valence:.3f}')
print(f'Zd error from resistivities = {Zd_resistivity:.3f}')
print(f'Zd total error = {Zd_error:.3f}')
print(f'K error from valences = {K_valence:.3f} microohm cm')
print(f'K error from resistivities = {K_resistivity:.3f} microohm cm')
print(f'K total error = {K_error:.3f} microohm cm')
print(f'Zd-K correlation, valence noise only = {correlation:.3f}')
print(f'third resistivity = {rho3:.2f} microohm cm')
print(f'predicted third valence = {z3:.3f}')
print(f'prediction error, valence noise only = {z3_error:.3f}')
print(f'prediction error if correlation ignored = {z3_naive:.3f}')
print(f'change of K at point 2 = {100*epsilon:.1f} percent')
print(f'changed effective valence 2 = {z2_changed:.3f}')
print(f'biased direct valence = {Zd_biased:.3f}')
print(f'biased K = {K_biased:.3f} microohm cm')
print(f'stall resistivity = {rho_stall:.3f} microohm cm')
print(f'current density = {j:.2e} A/m^2')
print(f'field 1 = {field1:.1f} V/m; field 2 = {field2:.1f} V/m')
print(f'direct force 1 = {direct1:.1f} eV/m')
print(f'direct force 2 = {direct2:.1f} eV/m')
print(f'wind force 1 = {wind1:.1f} eV/m')
print(f'wind force 2 = {wind2:.1f} eV/m')
print(f'total force 1 = {direct1 + wind1:.1f} eV/m')
print(f'total force 2 = {direct2 + wind2:.1f} eV/m')
print('checks complete')
```

Printed output:

```
MICROSCOPIC TEST MODEL
Fermi wave number = 0.700 bohr^-1
Coulomb strength = 0.40 atomic units
screening wave number = 1.00 bohr^-1
transport cross section = 1.77123 bohr^2
input direct valence = 1.00000
test resistivity 1 = 0.143872 atomic units
test resistivity 2 = 0.287744 atomic units
test effective valence 1 = -7.61784
test effective valence 2 = -3.30892
recovered direct valence = 1.00000
recovered K = -1.239863 atomic units
closed-form K = -1.239864 atomic units
WORKED EXAMPLE
resistivity 1 = 3.00 microohm cm
resistivity 2 = 6.00 microohm cm
effective valence 1 = -9.00
effective valence 2 = -4.00
rho1*Z1 = -27.00 microohm cm
rho2*Z2 = -24.00 microohm cm
direct valence = 1.000
wind coefficient K = -30.000 microohm cm
wind valence 1 = -10.000
wind valence 2 = -5.000
atomic unit of resistivity = 21.7398 microohm cm
K = -1.3800 atomic units
implied cross section = 1.9714 bohr^2
valence standard error = 0.30
resistivity relative error = 1.0 percent
Zd error from valences = 0.671
Zd error from resistivities = 0.141
Zd total error = 0.686
K error from valences = 2.546 microohm cm
K error from resistivities = 0.671 microohm cm
K total error = 2.632 microohm cm
Zd-K correlation, valence noise only = -0.949
third resistivity = 4.00 microohm cm
predicted third valence = -6.500
prediction error, valence noise only = 0.212
prediction error if correlation ignored = 0.925
change of K at point 2 = 10.0 percent
changed effective valence 2 = -4.500
biased direct valence = 0.000
biased K = -27.000 microohm cm
stall resistivity = 30.000 microohm cm
current density = 1.00e+10 A/m^2
field 1 = 300.0 V/m; field 2 = 600.0 V/m
direct force 1 = 300.0 eV/m
direct force 2 = 600.0 eV/m
wind force 1 = -3000.0 eV/m
wind force 2 = -3000.0 eV/m
total force 1 = -2700.0 eV/m
total force 2 = -2400.0 eV/m
checks complete
```
